# Counting oxygen in the dimer and back bonds of Si(001)-2x1

## The problem

A clean Si(001) surface is reconstructed into rows of dimers, with the 2x1 periodicity. Oxygen atoms are inserted into silicon-silicon bonds, one per bond, so that each turns a Si-Si bond into a Si-O-Si bridge. Suppose that every dimer bond and every back bond has been filled in this way, and that there is no other oxygen. A back bond is a bond between a first-layer and a second-layer silicon atom.

(a) How many oxygen atoms are there per first-layer silicon atom?

(b) What are the oxidation states of the silicon atoms in the first and second layers?

(c) What is the areal density of oxygen on a silicon wafer, and how thick a film of SiO$_2$ would hold the same amount?

The oxidation state here is the number of Si-O bonds that a silicon atom has. An atom with three oxygen neighbours is written Si$^{3+}$. This is a formal label: the Si-O bond is partly covalent, and the true charge on the atom is smaller. "Per surface atom" means per first-layer silicon atom, not per dimer and not per 2x1 cell.

## A tempting solution

Silicon has four valences. A surface atom uses one for its dimer bond and two for its back bonds, and the fourth is a dangling bond. Three of its bonds can therefore take an oxygen atom. There are three oxygen atoms per surface atom, and the surface atom is Si$^{3+}$. A second-layer atom has two bonds to the first layer, both filled, so it is Si$^{2+}$.

## Where it fails

Two of these three statements are right, which makes the wrong one harder to see. A check that uses all three exposes it.

Each bridging oxygen has two Si-O bonds. Each Si-O bond adds one to the oxidation state of one silicon atom. Summed over all silicon atoms, the oxidation states must therefore equal twice the number of bridging oxygen atoms:

$$\sum_{\text{Si}} (\text{oxidation state}) = 2N_{\mathrm O}.$$

The first and second layers hold equal numbers of atoms, as shown below. Per surface atom, the left side is $3+2=5$. With three oxygen atoms per surface atom, the right side would be 6. The three statements cannot all hold.

The fault lies in the step from "three bonds of this atom are filled" to "three oxygen atoms per atom". The dimer bond joins two surface atoms. When the count is repeated for the partner atom, the same oxygen is counted again. The oxidation state counts bond ends at one atom, and there a shared oxygen does count in full for each partner. The oxygen content counts bonds, and there it must be divided between them. The back bonds need no such division, because each has one end in the first layer and the other in the second.

## The right solution

**The bonds of a surface atom.** In bulk silicon, an atom on one of the two sublattices has neighbours at

$$\frac a4(1,1,1),\quad \frac a4(-1,-1,1),\quad \frac a4(1,-1,-1),\quad \frac a4(-1,1,-1),$$

where $a$ is the cubic lattice parameter. With the surface normal along the third axis, two bonds point up and two point down. On the other sublattice all four vectors change sign, which again gives two up and two down. Cutting the crystal above a layer leaves each atom of that layer with two back bonds and two broken bonds.

Let the surface layer belong to the first of these sublattices; for the other, the directions below are turned by 90°. The broken bonds, projected on the surface, then lie along $[110]$. Neighbouring surface atoms in this direction pair up, each using one broken bond, and form a dimer. The valences of a surface atom are then

$$4 = \underbrace{2}_{\text{back}}+\underbrace{1}_{\text{dimer}}+\underbrace{1}_{\text{dangling}}.$$

Before the surface atoms shift to form dimers, the back bonds project on $[1\bar10]$, at right angles to the dimer axis. The shift gives them a smaller component along that axis but does not change which atoms they join. Each second-layer atom therefore links two successive dimers of the same row.

**The two layers have equal populations.** Let $N_1$ and $N_2$ be the numbers of atoms in the two layers. Every first-layer atom has two bonds down, and every second-layer atom has two bonds up. These are the same bonds, so $2N_1=2N_2$ and $N_1=N_2$.

**The oxygen content.** A 2x1 cell contains two surface atoms. It has one dimer bond and $2\times2=4$ back bonds, hence five oxygen atoms when all are filled. Dividing by the two surface atoms gives

$$\frac{N_{\mathrm O}}{N_1}=\frac{1+4}{2}=\frac12+2=\frac52 .$$

This is the answer to (a). The tempting value of 3 is 20 % above it.

**The oxidation states.** A surface atom has one oxygen in its dimer bond and two in its back bonds, so its state is $1+2=3$. A second-layer atom has two filled bonds up and two empty bonds down, so its state is 2. The third layer has no oxygen neighbour and stays Si$^0$. This answers (b): the first layer is Si$^{3+}$ and the second is Si$^{2+}$. The sum rule now holds, since $3+2=2\times\frac52$.

## Partial filling and other surfaces

Let a fraction $x_d$ of the dimer bonds and a fraction $x_b$ of the back bonds be filled. The same counting gives

$$\frac{N_{\mathrm O}}{N_1}=\frac{x_d}{2}+2x_b,\qquad
\bar n_1=x_d+2x_b,\qquad \bar n_2=2x_b,$$

where $\bar n_1$ and $\bar n_2$ are the mean oxidation states of the two layers. Adding the last two expressions gives $x_d+4x_b$, which is twice the first, as it must be.

With the dimer bonds alone filled, $x_d=1$ and $x_b=0$. There is half an oxygen atom per surface atom, yet every surface atom is Si$^{1+}$. This limit isolates the sharing that the tempting solution missed. With the back bonds alone filled, the content is 2 and both layers are Si$^{2+}$.

An unreconstructed surface has no dimer bonds. Filling its back bonds also gives a content of 2 and Si$^{2+}$ in both layers. The extra half atom, and the step from Si$^{2+}$ to Si$^{3+}$ in the first layer, come from the dimer bond.

Real dimers can be buckled, with one atom higher than the other. Buckling changes bond lengths and angles, but as long as no bond is broken or formed, the count is unchanged. This was tested on a slab built from atomic coordinates, in which bonds and oxygen neighbours were identified by distance. Flat and buckled dimers both gave 2.5 oxygen atoms per surface atom and states 3, 2 and 0 in the first three layers.

The condition that there be no other oxygen matters. If each dangling bond is capped by an OH group, every surface atom gains one oxygen neighbour and becomes Si$^{4+}$. The content rises by one, to 3.5. A hydroxyl oxygen has one bond to silicon instead of two, so the sum rule becomes

$$\sum_{\text{Si}} (\text{oxidation state})=2N_{\text{bridge}}+N_{\text{OH}} .$$

Per surface atom this reads $4+2=2\times\frac52+1$. "All dimer and back bonds filled" therefore fixes the states only when the fate of the dangling bond is also given.

## The numbers for a wafer

Bulk silicon has eight atoms in a volume $a^3$, and its (001) layers are $a/4$ apart. The number of atoms per unit area of one layer is

$$N_s=\frac{8}{a^3}\,\frac a4=\frac{2}{a^2}.$$

With $a=0.5431$ nm,

$$N_s=\frac{2}{(0.5431\ \text{nm})^2}=6.781\ \text{nm}^{-2}=6.781\times10^{14}\ \text{cm}^{-2}.$$

The oxygen density is $5/2$ times this:

$$\frac52N_s=\frac{5}{a^2}=1.695\times10^{15}\ \text{cm}^{-2}.$$

For the equivalent film, take a rough oxide density of 2.2 g/cm$^3$. Dividing by the molar mass of SiO$_2$ and multiplying by the Avogadro constant gives $n=2.205\times10^{22}$ SiO$_2$ units per cm$^3$. Each unit holds two oxygen atoms, so a film of thickness $t$ holds $2nt$ oxygen atoms per unit area. Equating this to $5/a^2$,

$$t=\frac{5}{2na^2}
=\frac{1.695\times10^{15}\ \text{cm}^{-2}}{2\times2.205\times10^{22}\ \text{cm}^{-3}}
=3.84\times10^{-8}\ \text{cm}\approx0.38\ \text{nm}.$$

This answers (c). The last digit depends on the density assumed: 2.3 g/cm$^3$ would give 0.37 nm. The thickness compares oxygen content and nothing else. The two oxidized layers hold two silicon atoms for every 2.5 oxygen atoms, a ratio O/Si of 1.25 instead of the 2 of SiO$_2$. They are a suboxide, and the properties of a bulk oxide film should not be assigned to them.

## When some oxygen goes deeper

The count assumes that oxygen fills all the upper bonds before it enters any bond between the second and third layers. To see how much depends on this, keep the total oxygen fixed on average but let each upper bond be empty with probability $f$, independently of the others. The displaced oxygen amounts to $5f/2$ per surface atom. There are two second-to-third-layer bonds per surface atom, so if it is spread over them at random, each is filled with probability

$$q=\frac{5f/2}{2}=\frac{5f}{4}\qquad (f\le 0.8).$$

Beyond $f=0.8$ these deeper bonds could not hold all the displaced oxygen.

A surface atom stays Si$^{3+}$ if all three of its bonds are filled, which has probability

$$P_1(3+)=(1-f)^3 .$$

A second-layer atom can be Si$^{2+}$ in three ways. It can have two oxygen neighbours above and none below, one above and one below, or none above and two below. The middle case can be arranged in $2\times2=4$ ways. Hence

$$P_2(2+)=(1-f)^2(1-q)^2+4f(1-f)q(1-q)+f^2q^2 .$$

For an illustrative $f=0.10$, $q=0.125$, and

$$P_1(3+)=0.9^3=0.729,$$

$$P_2(2+)=0.6202+0.0394+0.0002\approx0.660 .$$

Random fillings of the slab gave 0.729 and 0.658, in agreement to about 0.002. Moving a tenth of the oxygen thus removes more than a quarter of the Si$^{3+}$ atoms from the first layer, because all three bonds must be filled at once. Part of this loss is made up below: a second-layer atom is Si$^{3+}$ with probability $2(1-f)^2q(1-q)+2f(1-f)q^2=0.180$, so the two layers together keep about 0.91 Si$^{3+}$ atoms per surface atom.

The mean states are less sensitive. They are $3(1-f)=2.70$ in the first layer, $2(1-f)+2q=2.05$ in the second and $2q=0.25$ in the third. Their sum is still 5, as the unchanged oxygen content requires. An oxygen content of 2.5 per surface atom is therefore necessary for the filled structure, but it does not prove that the structure is present.

## Missing dimers and the room for oxygen

Suppose that a fraction $d$ of the dimers is missing. Each missing dimer takes away one dimer bond and four back bonds. There is one dimer for every two original sites, so the loss per original site is $5d/2$ and the oxygen content becomes

$$\frac{N_{\mathrm O}}{N_{\text{sites}}}=\frac52(1-d).$$

Each vacancy also leaves four second-layer atoms with one upward bond fewer. If the vacancies are isolated and the broken bonds stay bare, these atoms are Si$^{1+}$. Their share of the second layer is $4\times d/2=2d$. With one dimer in 32 missing, the content is 2.42 per original site and 6.25 % of the second layer is Si$^{1+}$. A direct recount after removing the atoms gave these values. The share $2d$ fails when two neighbouring dimers of the same row are missing, because they share second-layer atoms. A bond formed between two second-layer atoms beside a vacancy leaves both of them Si$^{1+}$ as long as it holds no oxygen; an oxygen atom inserted in it would make both Si$^{2+}$.

Counting bonds says nothing about whether the oxygen fits. With a Si-O length of 0.161 nm and a Si-O-Si angle of 144°, both rough values, the two silicon atoms of a bridge are separated by

$$L=2(0.161\ \text{nm})\sin72^\circ=0.306\ \text{nm}.$$

This is 30 % more than the bulk bond length of 0.235 nm. Can the surface make room if the deeper layers stay fixed? Let $s=a/\sqrt2=0.384$ nm be the spacing of surface sites and $D$ the dimer length. A surface atom is displaced by $(s-D)/2$ along the dimer axis, and its second-layer neighbours lie a distance $s/2$ to either side along the row. If the back bond has length $B$, Pythagoras gives its height above the second layer:

$$h=\sqrt{B^2-\left(\frac s2\right)^2-\left(\frac{s-D}{2}\right)^2}.$$

Before oxidation, $B$ and $D$ are both about 0.235 nm, and $h\approx0.113$ nm. With bridges in all these bonds, $B=D=0.306$ nm and $h\approx0.235$ nm. The first layer must rise by about 0.12 nm. The two atoms of each dimer must also move apart, by about 0.036 nm each, to lengthen the dimer from 0.235 to 0.306 nm. These figures follow the rough inputs: a bridge angle of 130° or 160° gives a rise of about 0.10 or 0.14 nm, and a clean dimer length of 0.225 nm gives a shift of 0.041 nm per atom. The required silicon-silicon distances can thus be met by moving the first layer alone. The angles are another matter. The back bonds form a zigzag along the row with a fixed period $s$, so the Si-Si-Si angle at each of its atoms is $2\arcsin(s/2B)$. It closes from about 109° to about 78° when $B$ grows to 0.306 nm. A 144° bridge tilts each Si-O bond by only 18° from the Si-Si line, and a tilt in the plane of the zigzag that opens the angle at one silicon atom closes it at the other. The O-Si-O angles along the row therefore cannot all be near the tetrahedral value. With the deeper layers fixed this geometry is strongly strained, and nothing here shows that the filled structure has low energy.

## Beside a real wafer

The lattice parameter is that of real silicon, and the oxide density and bridge geometry are rough values typical of silica. A missing-dimer fraction of a few per cent would lower the oxygen content by the same few per cent, provided that no oxygen enters new bonds formed beside the vacancies. The equivalent thickness of 0.38 nm is less than the 1 to 2 nm often quoted for native oxides. The strict filling order and the bare dangling bonds are assumptions, and either can fail: oxygen may enter deeper bonds, or OH groups may cap dangling bonds, before the upper bonds are full. In the examples above, the first effect lowers the Si$^{3+}$ share of the first layer from 1 to 0.73, and complete capping by OH groups lowers it to zero. Atomic steps and reaction rates are outside this count. The value 5/2 is the capacity of a chosen set of bonds, not a coverage at which oxidation must stop. The numerical output below lists the counts for each filling.

## Computed results

```
Bonds per first-layer atom: dimer 0.5, back 2.0
Dangling bonds per first-layer atom: 1
Filling: O per surface atom; states of layers 1, 2, 3
  dimer bonds only      0.5; 1, 0, 0
  back bonds only       2.0; 2, 2, 0
  dimer + back bonds    2.5; 3, 2, 0
  same, buckled dimers  2.5; 3, 2, 0
  unreconstructed       2.0; 2, 2, 0
  full, OH-capped       3.5; 4, 2, 0
Lattice parameter a: 0.5431 nm
Surface lattice spacing: 0.3840 nm
Bulk Si-Si bond length: 0.2352 nm
Dimer length used (rough): 0.235 nm
Surface atom density: 6.781e+14 cm^-2
Oxygen density, bonds full: 1.695e+15 cm^-2
SiO2 mass density used (rough): 2.2 g/cm3
SiO2 unit density: 2.205e+22 cm^-3
Equivalent SiO2 thickness: 0.384 nm
O/Si ratio in the two oxidized layers: 1.25
Oxygen fraction moved deeper (chosen): 0.10
Filling probability of deeper bonds: 0.125
Si3+ share of layer 1: formula 0.729, sampled 0.729
Si2+ share of layer 2: formula 0.660, sampled 0.658
Missing dimers 3.12 %: O per original site 2.422
  Si1+ share of layer 2: 6.25 %
Missing dimers 6.25 %: O per original site 2.344
  Si1+ share of layer 2: 12.50 %
Si-O length used (rough): 0.161 nm
Si-O-Si angle used (rough): 144 degrees
Si-Si distance across a bridge: 0.306 nm
Stretch relative to bulk bond: 30 %
Rise of first layer to fit all bridges: 0.122 nm
```
